**Image energy of a dipole under conducting boundary conditions**

A rigid point dipole p in a cubic vacuum cell of volume V = L³ has the spurious energy U = −2πkp²/(3V), where k = 1/(4πε₀). For p = 1 e Å and L = 10 Å the program prints −0.030159 eV, so 0.030159 eV must be added to the periodic energy to recover the isolated one. The program asserts that the formula agrees with a reciprocal-space calculation of a Gaussian dipole at several cell lengths and for two orientations. It also asserts agreement with Ewald sums for closely spaced opposite charges along three directions. Direct sums confirm a zero image field at the centre of a sphere and the conducting value in a long needle. For LiF at the RHF/def2-TZVPD level, a self-consistent calculation in the image field agrees with the formula that includes polarizability. The output shows changes of 1.49% and −0.98% for charges 1 Å apart along [100] and [111], and a change of 0.453% from the polarizability of LiF.

## Numerical verification

```python
"""
Result under test: a rigid point dipole p repeated on a simple cubic lattice
in vacuum, with conducting boundary conditions (zero average field), has
    U = -k * 2*pi*p^2 / (3*V),      k = 1/(4*pi*eps0),  V = L^3,
as its periodic energy per cell minus its isolated energy.
The image field at the dipole is k*4*pi*p/(3*V), parallel to p.
Units: p in e*angstrom, L in angstrom, energy in eV, k*e^2 in eV*angstrom.
For a molecule of polarizability volume alpha the rigid energy is multiplied
by 1/(1 - 4*pi*alpha/(3*V)).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erf, erfc
from pyscf import gto, scf, dft

coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e10
dipole = 1.0
cell = 10.0


def image_energy(p, length):
    """Derived formula, in eV."""
    return -coulomb * 2 * np.pi * p**2 / (3 * length**3)


def integer_grid(n):
    axis = np.arange(-n, n + 1)
    points = np.array(np.meshgrid(axis, axis, axis, indexing="ij"))
    points = points.reshape(3, -1).T.astype(float)
    return points[np.any(points != 0, axis=1)]


# --- Gaussian dipole: reciprocal sum without G = 0, minus isolated energy ---
width = 0.8  # Gaussian standard deviation, angstrom


def periodic_gaussian_energy(p_vector, length):
    n = int(np.ceil(6.5 / width * length / (2 * np.pi)))
    G = integer_grid(n) * 2 * np.pi / length
    G2 = np.sum(G**2, axis=1)
    density2 = (G @ p_vector)**2 * np.exp(-G2 * width**2)
    return coulomb * 2 * np.pi / length**3 * np.sum(density2 / G2)


radial = quad(lambda q: q**2 * np.exp(-(q * width)**2), 0, 12 / width,
              epsabs=1e-13, epsrel=1e-12)[0]
angular = quad(lambda c: c**2, -1, 1)[0]
isolated = coulomb * dipole**2 * radial * angular / (2 * np.pi)

p_axis = np.array([0.0, 0.0, dipole])
p_tilted = dipole * np.array([1.0, 2.0, 3.0]) / np.sqrt(14.0)
supercell = {}
for length in (10.0, 15.0, 20.0):
    supercell[length] = periodic_gaussian_energy(p_axis, length) - isolated
    tilted = periodic_gaussian_energy(p_tilted, length) - isolated
    assert abs(supercell[length] - image_energy(dipole, length)) < 1e-8
    assert abs(tilted - supercell[length]) < 1e-8

length_1meV = cell * (abs(image_energy(dipole, cell)) / 1e-3)**(1 / 3)
check_1meV = periodic_gaussian_energy(p_axis, length_1meV) - isolated
assert abs(check_1meV + 1e-3) < 1e-8


# --- Ewald image potential of a unit-charge lattice with background ---------
def image_potential(r, length):
    eta = np.sqrt(np.pi) / length
    lattice = integer_grid(5)
    distance = np.linalg.norm(r - lattice * length, axis=1)
    real = np.sum(erfc(eta * distance) / distance)
    G = lattice * 2 * np.pi / length
    G2 = np.sum(G**2, axis=1)
    recip = 4 * np.pi / length**3 * np.sum(
        np.exp(-G2 / (4 * eta**2)) * np.cos(G @ r) / G2)
    s = np.linalg.norm(r)
    own = -2 * eta / np.sqrt(np.pi) if s == 0 else -erf(eta * s) / s
    return real + recip + own - np.pi / (eta**2 * length**3)


def pair_image_energy(separation, direction):
    """Image energy of charges +q and -q with q*separation = dipole."""
    unit = np.array(direction, float) / np.linalg.norm(direction)
    q = dipole / separation
    return coulomb * q**2 * (image_potential(np.zeros(3), cell)
                             - image_potential(separation * unit, cell))


energy = image_energy(dipole, cell)
for direction in ([1, 0, 0], [1, 1, 0], [1, 1, 1]):
    small_pair = pair_image_energy(0.05, direction)
    assert abs(small_pair / energy - 1) < 2e-4  # remaining finite extent
pair_100 = pair_image_energy(1.0, [1, 0, 0])
pair_111 = pair_image_energy(1.0, [1, 1, 1])
assert max(abs(pair_100 / energy - 1), abs(pair_111 / energy - 1)) < 0.03


# --- Direct sums of dipole fields: sphere and long needle -------------------
def direct_field(points):
    """Field at the centre times L^3/(k*p), dipoles along z."""
    r2 = np.sum(points**2, axis=1)
    return np.sum((3 * points[:, 2]**2 - r2) / r2**2.5)


ball = integer_grid(20)
ball = ball[np.sum(ball**2, axis=1) <= 400]
sphere_field = direct_field(ball)
needle_field = 0.0
z = np.arange(-1000, 1001)
for x in range(-4, 5):
    for y in range(-4, 5):
        if x * x + y * y <= 16:
            column = np.column_stack([np.full(z.size, x),
                                      np.full(z.size, y), z]).astype(float)
            column = column[np.any(column != 0, axis=1)]
            needle_field += direct_field(column)
assert abs(sphere_field) < 1e-9
assert abs(needle_field / (4 * np.pi / 3) - 1) < 1e-4  # finite needle length

# --- Free LiF: dipole, polarizability, response to its own image field ------
bohr = const.physical_constants["Bohr radius"][0] * 1e10
hartree = const.physical_constants["Hartree energy in eV"][0]
bond = 1.56
mol = gto.M(atom=[["Li", (0, 0, -bond / 2)], ["F", (0, 0, bond / 2)]],
            basis="def2-tzvpd", unit="Angstrom", verbose=0)
h_free = scf.hf.get_hcore(mol)
z_matrix = mol.intor("int1e_r")[2]
z_nuclear = float(np.dot(mol.atom_charges(), mol.atom_coords()[:, 2]))


def hartree_fock(field, guess=None):
    """Energy, axial dipole and density matrix in an axial field (a.u.)."""
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-12
    mf.conv_tol_grad = 1e-7
    mf.get_hcore = lambda *args: h_free + field * z_matrix
    total = mf.kernel(dm0=guess)
    assert mf.converged
    dm = mf.make_rdm1()
    moment = z_nuclear - np.einsum("ij,ji", dm, z_matrix)
    return total - field * z_nuclear, moment, dm


E_free, mu_free, dm_free = hartree_fock(0.0)
step = 0.002
mu_plus = hartree_fock(step, dm_free)[1]
mu_minus = hartree_fock(-step, dm_free)[1]
alpha = (mu_plus - mu_minus) / (2 * step)
coupling = 4 * np.pi / (3 * (cell / bohr)**3)
mu, dm = mu_free, dm_free
for _ in range(4):
    field = coupling * mu
    E_field, mu, dm = hartree_fock(field, dm)
shift_scf = (E_field + field**2 / (2 * coupling) - E_free) * hartree
LiF_dipole = abs(mu_free) * bohr
alpha_volume = alpha * bohr**3
shift_rigid = image_energy(LiF_dipole, cell)
polarization = coupling * alpha
shift_formula = shift_rigid / (1 - polarization)
assert abs(shift_scf / shift_formula - 1) < 0.05 * polarization

grid = dft.gen_grid.Grids(mol)
grid.build()
orbitals = dft.numint.eval_ao(mol, grid.coords)
density = np.einsum("gi,ij,gj->g", orbitals, dm_free, orbitals, optimize=True)
electrons = np.dot(grid.weights, density)
assert abs(electrons - mol.nelectron) < 1e-3
outside = np.any(np.abs(grid.coords) > cell / (2 * bohr), axis=1)
spill = np.dot(grid.weights[outside], density[outside])
assert 0 <= spill < 1e-2

# --- Printed numbers --------------------------------------------------------
image_field = coulomb * 4 * np.pi * dipole / (3 * cell**3) * 100
thermal = const.k * 300 / const.e
debye = dipole * const.e * 1e-10 * const.c * 1e21
assert abs(energy + 0.030) < 0.0005

print(f"Dipole: {dipole:.3f} e angstrom = {debye:.3f} debye")
print(f"Cell length: {cell:.1f} angstrom")
print(f"Cell volume: {cell**3:.1f} angstrom^3")
print(f"Coulomb constant k e^2: {coulomb:.5f} eV angstrom")
print(f"Image field at dipole: {image_field:.3f} MV/cm")
print(f"Image energy, formula: {energy:.6f} eV = {energy*1e3:.3f} meV")
print(f"Correction to add: {-energy:.6f} eV")
print(f"Thermal energy at 300 K: {thermal:.5f} eV")
print(f"Size of image energy / thermal energy: {-energy/thermal:.3f}")
print(f"Gaussian dipole width in test: {width:.2f} angstrom")
print(f"Gaussian dipole, isolated energy: {isolated:.6f} eV")
print(f"Gaussian dipole, periodic energy, L = 10 angstrom: "
      f"{isolated + supercell[10.0]:.6f} eV")
for length, value in supercell.items():
    print(f"Periodic minus isolated, L = {length:.0f} angstrom: "
          f"{value:.6f} eV")
print(f"Cell length for 1 meV error: {length_1meV:.2f} angstrom")
print(f"Sphere sum, field L^3/(k p): {abs(sphere_field):.6f}")
print(f"Needle sum, field L^3/(k p): {needle_field:.5f}")
print(f"Conducting value 4 pi/3: {4*np.pi/3:.5f}")
print(f"Charges 1 angstrom apart along [100]: {pair_100:.6f} eV")
print(f"Charges 1 angstrom apart along [111]: {pair_111:.6f} eV")
print(f"Change from finite extent [100]: {100*(pair_100/energy-1):.2f} %")
print(f"Change from finite extent [111]: {100*(pair_111/energy-1):.2f} %")
print(f"LiF bond length (chosen): {bond:.2f} angstrom")
print(f"LiF dipole, RHF/def2-TZVPD: {LiF_dipole:.4f} e angstrom")
print(f"LiF axial polarizability volume: {alpha_volume:.4f} angstrom^3")
print(f"LiF image energy, rigid dipole: {shift_rigid:.6f} eV")
print(f"LiF image energy, polarizable formula: {shift_formula:.6f} eV")
print(f"LiF image energy, self-consistent RHF: {shift_scf:.6f} eV")
print(f"Change from polarization: {100*(shift_scf/shift_rigid-1):.3f} %")
print(f"1 e angstrom dipole with LiF polarizability: "
      f"{energy/(1-polarization):.6f} eV")
print(f"LiF electrons outside the cell: {spill:.1e}")
print("all assertions hold")
```

Output:

```
Dipole: 1.000 e angstrom = 4.803 debye
Cell length: 10.0 angstrom
Cell volume: 1000.0 angstrom^3
Coulomb constant k e^2: 14.39965 eV angstrom
Image field at dipole: 6.032 MV/cm
Image energy, formula: -0.030159 eV = -30.159 meV
Correction to add: 0.030159 eV
Thermal energy at 300 K: 0.02585 eV
Size of image energy / thermal energy: 1.167
Gaussian dipole width in test: 0.80 angstrom
Gaussian dipole, isolated energy: 1.322287 eV
Gaussian dipole, periodic energy, L = 10 angstrom: 1.292128 eV
Periodic minus isolated, L = 10 angstrom: -0.030159 eV
Periodic minus isolated, L = 15 angstrom: -0.008936 eV
Periodic minus isolated, L = 20 angstrom: -0.003770 eV
Cell length for 1 meV error: 31.13 angstrom
Sphere sum, field L^3/(k p): 0.000000
Needle sum, field L^3/(k p): 4.18869
Conducting value 4 pi/3: 4.18879
Charges 1 angstrom apart along [100]: -0.030607 eV
Charges 1 angstrom apart along [111]: -0.029862 eV
Change from finite extent [100]: 1.49 %
Change from finite extent [111]: -0.98 %
LiF bond length (chosen): 1.56 angstrom
LiF dipole, RHF/def2-TZVPD: 1.3434 e angstrom
LiF axial polarizability volume: 1.0776 angstrom^3
LiF image energy, rigid dipole: -0.054432 eV
LiF image energy, polarizable formula: -0.054679 eV
LiF image energy, self-consistent RHF: -0.054678 eV
Change from polarization: 0.453 %
1 e angstrom dipole with LiF polarizability: -0.030295 eV
LiF electrons outside the cell: 1.7e-05
all assertions hold
```
